# Planar thermal oxidation of silicon: linear and parabolic limits with their truncation errors

**Conventions.** $x$ is the oxide thickness, $t$ the time in the oxidant, $x_i$ the thickness at $t=0$. Temperature and oxidant pressure are constant, the surface is flat, and all quantities depend on depth alone. A subscript $L$ or $P$ marks the linear or parabolic law. The fractional error of a law is

$$\varepsilon=\frac{x_{\rm law}-x}{x},$$

positive when the law overestimates. Here $x$ is the solution of the full growth law derived in Problems 1 to 3.

## Problem 1. Growth rate from three fluxes in series

Oxidant passes from the gas into the oxide, diffuses through it, and reacts at the silicon interface. Take the three fluxes (molecules per area and time) as

$$F_1=h(C^*-C_o),\qquad F_2=\frac{D(C_o-C_i)}{x},\qquad F_3=kC_i .$$

$C^*$ is the oxidant concentration in oxide at equilibrium with the gas, $C_o$ that at the outer oxide surface, $C_i$ that at the silicon interface. $D$ is the diffusivity, $h$ the transfer coefficient and $k$ the reaction coefficient. Each unit volume of new oxide takes up $N$ oxidant molecules. Find $dx/dt$ for equal fluxes.

**Solution.** Set $F_1=F_2=F_3=F$. Each concentration drop is then $F$ times a resistance:

$$C^*-C_o=\frac Fh,\qquad C_o-C_i=\frac{Fx}{D},\qquad C_i=\frac Fk .$$

The sum removes $C_o$ and $C_i$:

$$F=\frac{C^*}{1/k+1/h+x/D}.$$

The oxide grows at $dx/dt=F/N$. Multiply numerator and denominator by $2D$ and define

$$A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.$$

The result is

$$\boxed{\frac{dx}{dt}=\frac{B}{A+2x}}$$

$A$ is a length and $B$ a length squared per time. For steam the reaction is $\mathrm{Si+2H_2O\to SiO_2+2H_2}$, so $N$ is twice the number of $\mathrm{SiO_2}$ units per volume.

At $x=A/2$ the diffusion resistance $x/D$ equals the sum $1/k+1/h$. The rate there is half its value at $x=0$.

## Problem 2. The growth law and the time shift

Integrate the rate from $x_i$ at $t=0$, with $A$ and $B$ constant. Write the result with a single time shift $\tau$.

**Solution.** Separate the variables:

$$\int_{x_i}^{x}(A+2u)\,du=B\int_0^t dt' .$$

This gives $x^2+Ax-x_i^2-Ax_i=Bt$. Define

$$\tau=\frac{x_i^2+Ax_i}{B}.$$

Then

$$\boxed{x^2+Ax=B(t+\tau)}$$

$\tau$ is the time in which the same law would grow $x_i$ from bare silicon. Below, $t+\tau$ is called the total time.

## Problem 3. Thickness as a function of one scaled time

Solve for $x$, and express the result through

$$s=\frac{4B(t+\tau)}{A^2}.$$

**Solution.** The quadratic $x^2+Ax-B(t+\tau)=0$ has roots whose product is $-B(t+\tau)$. For $t+\tau>0$ this is negative, so one root is positive:

$$\boxed{x=\frac A2\left[\sqrt{1+s}-1\right]}$$

Two equivalent forms serve below:

$$\sqrt{1+s}=1+\frac{2x}{A},\qquad s=\frac{4x}{A}\left(1+\frac xA\right).$$

The state of the growth is thus fixed by one number, either $s$ or $x/A$. The second form gives $s$ from a target thickness without solving an equation.

## Problem 4. The linear law and its error

For small $s$ drop $x^2$ from the growth law. This leaves $x_L=(B/A)(t+\tau)$.

(a) Find $\varepsilon_L$ for any $s>0$.
(b) Show that it tends to $s/4$ for $s\ll1$, and bound the difference.
(c) Give the first correction to the law.
(d) Find the error of the variant $x_i+(B/A)t$, which starts at the true initial thickness.

**Solution.** (a) Divide the growth law by $A$:

$$x_L=x+\frac{x^2}{A}.$$

The dropped term is the error. Hence

$$\boxed{\varepsilon_L=\frac xA=\frac{\sqrt{1+s}-1}{2}}$$

The linear law overestimates $x$ by the fraction $x/A$.

(b) From Problem 3, with $x/A=\varepsilon_L$,

$$\varepsilon_L+\varepsilon_L^2=\frac s4 .$$

So $\varepsilon_L<s/4$. Insert this bound into $\varepsilon_L=s/4-\varepsilon_L^2$:

$$\frac s4-\frac{s^2}{16}<\varepsilon_L<\frac s4 .$$

Divide by $s/4$ and let $s\to0$: the ratio of $\varepsilon_L$ to $s/4$ tends to 1.

(c) In $x=x_L-x^2/A$ replace $x$ on the right by $x_L$. Since $x_L=As/4$,

$$x\approx x_L-\frac{x_L^2}{A}=x_L\left(1-\frac s4\right).$$

Because $x_L>x$, too much is subtracted. The corrected law underestimates, by $(x_L^2-x^2)/A$.

(d) The integrated rate gives $(B/A)t=x-x_i+(x^2-x_i^2)/A$. Therefore

$$x_i+\frac BA t-x=\frac{x^2-x_i^2}{A}.$$

The new starting point lowers the excess by $x_i^2/A$.

The slope of the linear law is $B/A=C^*/[N(1/k+1/h)]$. It does not contain $D$.

## Problem 5. The parabolic law and its error

For large $s$ drop $Ax$ instead. This leaves $x_P=\sqrt{B(t+\tau)}$.

(a) Find the excess $x_P-x$ and its limit for $s\to\infty$.
(b) Find $\varepsilon_P$ and its leading form for $s\gg1$.
(c) Give the corrected law.

**Solution.** (a) In scaled form $x_P=(A/2)\sqrt s$. Subtract $x$:

$$x_P-x=\frac A2\left[1-\left(\sqrt{1+s}-\sqrt s\right)\right]
=\frac A2\left[1-\frac{1}{\sqrt{1+s}+\sqrt s}\right].$$

For $s>0$ the last fraction lies between 0 and 1, so the excess is positive and below $A/2$. As $s\to\infty$ the fraction vanishes:

$$\boxed{x_P-x\to\frac A2}$$

The absolute error does not die out with time. It grows towards a constant length.

(b) Divide $x_P$ by $x$ and multiply numerator and denominator by $\sqrt{1+s}+1$:

$$\frac{x_P}{x}=\frac{\sqrt s}{\sqrt{1+s}-1}=\frac{\sqrt{1+s}+1}{\sqrt s}.$$

Hence

$$\boxed{\varepsilon_P=\frac1{\sqrt s}+\left(\sqrt{1+\frac1s}-1\right)}$$

The bracket is positive and smaller than $1/(2s)$. So $\varepsilon_P$ exceeds $s^{-1/2}$ by less than $1/(2s)$, and for $s\gg1$ it tends to $s^{-1/2}$. The fraction falls because $x$ grows while the excess stays below $A/2$.

(c) Subtract the limiting excess:

$$x\approx\sqrt{B(t+\tau)}-\frac A2 .$$

By part (a) this underestimates $x$ by $(A/2)/(\sqrt{1+s}+\sqrt s)$, which is less than $A/(4\sqrt s)$. The corrected law has an absolute error that vanishes as $s\to\infty$.

The coefficient $B=2DC^*/N$ contains neither $k$ nor $h$. These enter the corrected law through $A$.

## Problem 6. Where the two laws cross

Find the crossing at $s>0$. Compare both laws with $x$ there, and decide which law is closer on each side.

**Solution.** Equate $x_L=As/4$ and $x_P=(A/2)\sqrt s$. For $s>0$ this gives $\sqrt s=2$:

$$\boxed{s=4,\qquad t+\tau=\frac{A^2}{B},\qquad x_L=x_P=A}$$

The full law gives

$$x=\frac{\sqrt5-1}{2}A,$$

which is 0.618 $A$. Both laws therefore overestimate by the same fraction, $(\sqrt5-1)/2$, or 61.8 %.

The ratio $x_L/x_P=\sqrt s/2$ is below 1 for $s<4$ and above 1 for $s>4$. Both laws lie above $x$, so the lower one is closer: the linear law before the crossing, the parabolic law after it.

$\varepsilon_L$ rises with $s$ and $\varepsilon_P$ falls. The smaller of the two is therefore largest at $s=4$. Whoever picks the better law at each $s$ errs by at most the fraction found there.

The table compares the fractions with their leading forms.

| $s$ | $\varepsilon_L$ | $s/4$ | $\varepsilon_P$ | $s^{-1/2}$ |
|---|---|---|---|---|
| 0.01 | 0.00249 | 0.00250 | 19.0 | 10.0 |
| 0.1 | 0.0244 | 0.0250 | 5.48 | 3.16 |
| 4 | 0.618 | 1 | 0.618 | 1/2 |
| 100 | 4.52 | 25.0 | 0.105 | 0.100 |

The quantity $s/4$ has a second meaning. It is the total time divided by the crossing time $A^2/B$.

## Problem 7. Slope on logarithmic axes

Define the local exponent $n=d\ln x/d\ln(t+\tau)$. Find $n$ as a function of $s$ and of $x/A$, and invert it.

**Solution.** Since $s$ is proportional to $t+\tau$, $n=(s/x)\,dx/ds$. With $dx/ds=A/(4\sqrt{1+s})$,

$$n=\frac{s}{2\sqrt{1+s}\,(\sqrt{1+s}-1)}=\frac12\left(1+\frac1{\sqrt{1+s}}\right).$$

Insert $\sqrt{1+s}=1+2x/A$:

$$\boxed{n=\frac{A+x}{A+2x}},\qquad \frac xA=\frac{1-n}{2n-1}.$$

The exponent falls from 1 for $s\to0$ to $1/2$ for $s\to\infty$. These are the slopes of the two laws. At the crossing $s=4$ it is 0.724.

The inverse turns a slope into an error estimate: the right-hand side is $\varepsilon_L$. The slope must be taken against $t+\tau$. Against $t$ alone it is $n\,t/(t+\tau)$, which is smaller when $x_i>0$.

## Problem 8. Thickness windows for a stated tolerance

A fractional error up to $p>0$ is allowed. For which $x/A$ and $s$ may each law be used?

**Solution.** *Linear law.* $\varepsilon_L=x/A$, so the condition is

$$\frac xA\le p,\qquad s\le4p(1+p).$$

*Parabolic law.* The growth law gives $x_P=\sqrt{x^2+Ax}$, so $\varepsilon_P=\sqrt{1+A/x}-1$. The condition $1+A/x\le(1+p)^2$ becomes

$$\frac xA\ge\frac1{p(2+p)},\qquad s\ge\frac{4(1+p)^2}{p^2(2+p)^2}.$$

| $p$ | linear: largest $s$ | parabolic: smallest $x/A$ | parabolic: smallest $s$ |
|---|---|---|---|
| 0.01 | 0.0404 | 49.8 | 1.01 × 10⁴ |
| 0.05 | 0.210 | 9.76 | 420 |
| 0.1 | 0.440 | 4.76 | 110 |

For small $p$ the linear limit scales as $s\approx4p$ and the parabolic one as $s\approx1/p^2$. A tighter tolerance therefore pushes the parabolic limit away faster than it lowers the linear one.

## Problem 9. Setting the furnace time with a truncated law

A target $x_T$ is wanted. The time is computed from one of the two laws, with $\tau$ as defined in Problem 2. The oxide then grows by the full law. How thick does it become?

**Solution.** The full law needs the total time $(x_T^2+Ax_T)/B$.

*Linear law.* It prescribes $Ax_T/B$, too short by $x_T^2/B$. The grown thickness $x_g$ obeys $x_g^2+Ax_g=Ax_T$:

$$x_g=\frac A2\left[\sqrt{1+\frac{4x_T}{A}}-1\right],\qquad \boxed{x_T-x_g=\frac{x_g^2}{A}}$$

Since $x_g<x_T$, the shortfall is smaller than $x_T^2/A$, the excess of the linear law at the correct time. An overestimate of thickness at given time has become an undergrown oxide at given target.

*Parabolic law.* It prescribes $x_T^2/B$, too short by $Ax_T/B$. With $r=2x_T/A$ the shortfall is

$$\frac A2\left[1+r-\sqrt{1+r^2}\right],$$

which tends to $A/2$ for $r\to\infty$. The time left after subtracting $\tau$ is $(x_T^2-x_i^2-Ax_i)/B$. It is negative when $x_T^2<x_i^2+Ax_i$, and the prescription then has no meaning.

## Problem 10. A pad oxide in steam

A pad oxide of 50 nm is to be grown in steam at 850 °C. Use a model system with assumed constants $A$ = 2000 nm and $B$ = 30 nm²/s at this temperature, and an assumed initial oxide of 2 nm.

(a) Find $s$ and the oxidation time.
(b) What do the two laws give at that time?
(c) What grows if the time is set by each law?
(d) Which assumed constant controls the fractional error of the linear law?

**Solution.** (a) The target gives $x/A$ = 0.0250, so

$$s=\frac{4x}{A}\left(1+\frac xA\right)$$

is 0.102. The total time is 3420 s. The initial oxide accounts for $\tau$ = 133 s. The wafer must stay in steam for 3280 s, or 54.7 min.

The crossing of the two laws lies at a total time of 37.0 h. The pad oxide uses the fraction $s/4$ = 0.0256 of it, so it lies on the linear side.

(b) At the correct time:

| law | thickness (nm) | error (nm) | fractional error |
|---|---|---|---|
| full | 50 | 0 | 0 |
| linear | 51.25 | 1.25 | 0.0250 |
| linear, corrected | 49.94 | −0.0633 | −0.00127 |
| parabolic | 320 | 270 | 5.40 |

The linear law is high by 2.50 %. The estimate $s/4$ gives 2.56 %. The correction of Problem 4 reduces the size of the error and reverses its sign.

The parabolic law is high by more than the whole target thickness. Its excess is still below the limit $A/2$ = 1000 nm, because that limit belongs to $s\gg1$.

(c) The linear law prescribes 3200 s in steam, which is 83.3 s too short. The oxide reaches 48.81 nm and misses the target by 1.19 nm.

The growth rate at the target, $B/(A+2x)$, is 0.857 nm per minute. The local exponent is 0.976, close to the linear value 1.

The parabolic law prescribes −50.1 s. The negative time shows that it cannot be used for this target: $x_T^2$ is smaller than $x_i^2+Ax_i$.

(d) The fraction is $\varepsilon_L=x/A$. At fixed thickness $B$ drops out: it sets the furnace time, while $A$ sets the error. For a tolerance $p$ = 0.05 the linear law needs $A\ge x/p$, here 1000 nm. The assumed $A$ meets this condition.

For this model pad oxide the linear law is the proper limit, and its fractional error is $x/A$, with leading form $s/4$. The full law costs one more term in the time:

$$t=\frac{A(x-x_i)}{B}+\frac{x^2-x_i^2}{B}.$$